**Equal spacing in the oxygen π\* pair, and how configuration mixing breaks it**

For two electrons in a fixed, axially symmetric π\* pair, the terms ³Σg⁻, ¹Δg and ¹Σg⁺ are spaced by 2K, where K = (xy|xy) is the exchange integral of the real orbitals. The program asserts this by diagonalizing an explicit many-electron Hamiltonian, and also asserts the equivalent relations for complex orbitals. It then asserts that mixing with π_u²π_g⁴ follows 2×2 problems with couplings S − 2D, S and S + 2D, where S and D are self-repulsions of the axial and cos 2φ parts of the π_u–π_g transition density. Switching this coupling off restores equal spacing, and a weak coupling follows the second-order law. For O₂ at 0.121 nm in the cc-pVTZ basis, the output gives two spacings of 1.294 eV without mixing, and 0.79 and 0.71 eV with it. The measured spacings, from excitation energies entered as inputs, are 0.98 and 0.65 eV, so the mixing gives the right order but about a quarter of the difference. NEVPT2 gives 1.045 and 0.897 eV, which still leaves the ¹Σg⁺ excitation about 0.3 eV above the measured value.

## Program and output

```python
"""Terms of the O2 pi* pair: is the spacing 2K, and what breaks the equality?

Result under test: with fixed orbitals and one configuration pi_u^4 pi_g^2,
  E(1Delta)-E(3Sigma-) = E(1Sigma+)-E(1Delta) = 2K,  K = (xy|xy), real orbitals.
Mixing with pi_u^2 pi_g^4 couples the terms by S-2D, S, S+2D, where S and D
are self-repulsions of the axial and cos(2 phi) parts of the pi_u-pi_g density.
Symbols: u, g = bonding and antibonding pi pairs; J = (xx|yy);
h = one-electron energy in the field of the five inner orbitals;
gap = energy of pi_u^2 pi_g^4 above pi_u^4 pi_g^2 for the same term.
Energies are in hartree inside the program and in eV in the output.
"""
import numpy as np
from scipy import constants, sparse
from pyscf import ao2mo, gto, mcscf, mrpt, scf

EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
MEASURED = np.array([0.98, 1.63])  # eV, given inputs
BOND_NM = 0.121


def molecule(bond_nm, basis):
    """Triplet ROHF and orbitals sorted as inner, ux, uy, gx, gy, virtual."""
    half = 5.0 * bond_nm  # half the bond length in angstrom
    mol = gto.M(atom=[["O", (0, 0, -half)], ["O", (0, 0, half)]],
                basis=basis, spin=2, verbose=0)
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    labels = mol.ao_labels(fmt=None)
    px = labels.index((0, "O", "2p", "x"))
    py = labels.index((0, "O", "2p", "y"))
    pi_rows = [i for i, lab in enumerate(labels)
               if lab[2] == "2p" and lab[3] in ("x", "y")]

    def align(pair):
        a, b = pair[px]
        pair = pair @ np.array([[a, -b], [b, a]]) / np.hypot(a, b)
        pair[:, 1] *= np.sign(pair[py, 1])
        return pair

    closed = mf.mo_coeff[:, mf.mo_occ == 2]
    weight = np.sum(closed[pi_rows] ** 2, axis=0)
    order = np.argsort(weight)
    inner = closed[:, order[:-2]]
    assert np.max(weight[order[:-2]]) < 1e-6 < np.min(weight[order[-2:]])
    bonding = align(closed[:, order[-2:]])
    antibonding = align(mf.mo_coeff[:, mf.mo_occ == 1])
    virtual = mf.mo_coeff[:, mf.mo_occ == 0]
    return mol, mf, np.hstack([inner, bonding, antibonding, virtual])


def active_integrals(mol, mf, orbitals, n_inner, n_active):
    inner = orbitals[:, :n_inner]
    active = orbitals[:, n_inner:n_inner + n_active]
    density = 2 * inner @ inner.T
    coulomb, exchange = mf.get_jk(mol, density)
    field = coulomb - 0.5 * exchange
    bare = mf.get_hcore()
    constant = mol.energy_nuc() + np.sum(density * (bare + 0.5 * field))
    one = active.T @ (bare + field) @ active
    two = ao2mo.restore(1, ao2mo.kernel(mol, active), n_active)
    return constant, one, two


def sector(one, two, electrons):
    """Hamiltonian, S^2 and orbital populations for a fixed electron number."""
    n = len(one)
    lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = sparse.diags([1.0, -1.0]).tocsr()
    ann = []
    for k in range(2 * n):
        op = sparse.identity(1, format="csr")
        for j in range(2 * n):
            factor = sign if j < k else lower if j == k else sparse.identity(2)
            op = sparse.kron(op, factor, format="csr")
        ann.append(op)
    move = [[sum(ann[2 * p + s].T @ ann[2 * q + s] for s in (0, 1))
             for q in range(n)] for p in range(n)]
    ham = sparse.csr_matrix(ann[0].shape)
    for p in range(n):
        for q in range(n):
            ham = ham + one[p, q] * move[p][q]
            for r in range(n):
                for s in range(n):
                    if abs(two[p, q, r, s]) < 1e-13:
                        continue
                    term = move[p][q] @ move[r][s]
                    if q == r:
                        term = term - move[p][s]
                    ham = ham + 0.5 * two[p, q, r, s] * term
    raising = sum(ann[2 * p].T @ ann[2 * p + 1] for p in range(n))
    s_z = 0.5 * sum(ann[2 * p].T @ ann[2 * p]
                    - ann[2 * p + 1].T @ ann[2 * p + 1] for p in range(n))
    spin2 = raising.T @ raising + s_z @ s_z + s_z
    population = np.array([move[p][p].diagonal() for p in range(n)])
    keep = np.where(np.abs(population.sum(axis=0) - electrons) < 1e-9)[0]
    block = np.ix_(keep, keep)
    return ham.toarray()[block], spin2.toarray()[block], population[:, keep]


def three_terms(ham, spin2):
    """Lowest six states must be a triplet, a singlet pair and a singlet."""
    energy, vector = np.linalg.eigh(ham)
    s2 = np.einsum("ik,ij,jk->k", vector, spin2, vector)[:6]
    assert np.allclose(s2, [2, 2, 2, 0, 0, 0], atol=1e-5)
    assert np.ptp(energy[:3]) < 1e-6 and np.ptp(energy[3:5]) < 1e-6
    return np.array([energy[:3].mean(), energy[3:5].mean(), energy[5]])


def mixed_terms(bond_nm):
    mol, mf, orbitals = molecule(bond_nm, "cc-pvtz")
    constant, one, two = active_integrals(mol, mf, orbitals, 5, 4)
    ham, spin2, _ = sector(one, two, 6)
    return constant + three_terms(ham, spin2)


# One configuration: two electrons in the antibonding pair
mol, mf, orbitals = molecule(BOND_NM, "cc-pvtz")
const2, one2, two2 = active_integrals(mol, mf, orbitals, 7, 2)
ham2, spin2_pair, _ = sector(one2, two2, 2)
fixed = const2 + three_terms(ham2, spin2_pair)
j_same, j_g, k_g = two2[0, 0, 0, 0], two2[0, 0, 1, 1], two2[0, 1, 0, 1]
assert abs(fixed[0] - mf.e_tot) < 1e-7
assert abs(j_same - j_g - 2 * k_g) < 1e-6
assert np.allclose(np.diff(fixed), 2 * k_g, atol=1e-6)
base = const2 + 2 * one2[0, 0]
assert np.allclose(fixed - base, [j_g - k_g, j_g + k_g, j_same + k_g], atol=1e-6)

# The same integrals for complex orbitals of definite axial angular momentum
plus = np.array([1, 1j]) / np.sqrt(2)
minus = plus.conj()


def complex_integral(a, b, c, d):
    return np.einsum("p,q,r,s,pqrs->", a.conj(), b, c.conj(), d, two2).real


k_complex = complex_integral(plus, minus, minus, plus)
j_plus_plus = complex_integral(plus, plus, plus, plus)
j_plus_minus = complex_integral(plus, plus, minus, minus)
assert abs(k_complex - 2 * k_g) < 1e-6
assert abs(j_plus_plus - j_plus_minus) < 1e-6

# Two configurations: six electrons in both pi pairs
const4, one4, two4 = active_integrals(mol, mf, orbitals, 5, 4)
ham4, spin2_four, pop = sector(one4, two4, 6)
n_g = np.rint(pop[2] + pop[3])
same_configuration = n_g[:, None] == n_g[None, :]


def coupled(strength):
    scaled = np.where(same_configuration, ham4, strength * ham4)
    return const4 + three_terms(scaled, spin2_four)


uncoupled, mixed = coupled(0.0), coupled(1.0)
assert np.allclose(uncoupled, fixed, atol=1e-6)
j_u, k_u = two4[0, 0, 1, 1], two4[0, 1, 0, 1]
d_part = two4[0, 3, 0, 3]
s_part = 0.5 * (two4[0, 2, 0, 2] + two4[0, 2, 1, 3])
assert abs(two4[0, 2, 0, 2] - two4[0, 2, 1, 3] - 2 * d_part) < 1e-6
coupling = s_part + 2 * d_part * np.array([-1, 0, 1])
gap0 = 2 * (one4[2, 2] - one4[0, 0]) + 5 * (j_g - j_u) + 3 * (k_g - k_u)
gap = gap0 + 2 * (k_u - k_g) * np.arange(3)
lowering = np.sqrt(gap ** 2 / 4 + coupling ** 2) - gap / 2
assert np.allclose(uncoupled - mixed, lowering, atol=2e-6)
weak = 0.1
assert np.allclose((uncoupled - coupled(weak)) / weak ** 2,
                   coupling ** 2 / gap, rtol=5e-3)
spacing_mixed = np.diff(mixed)
assert spacing_mixed[1] < spacing_mixed[0]

# Neglected effect: orbitals optimized separately for each singlet term, with
# the Delta components averaged so that x and y orbitals keep a common shape.
# Different shapes for the full pi+ and pi- orbitals are not covered; that
# freedom lowers a single-determinant Delta state much more.
relaxed = [mf.e_tot]
for weights in ([0, 0.5, 0.5, 0], [0, 0, 0, 1.0]):
    opt = mcscf.CASSCF(mf, 2, (1, 1)).state_average_(weights)
    opt.kernel(orbitals)
    assert opt.converged
    relaxed.append(opt.e_tot)
relaxed = np.array(relaxed)
assert np.all(relaxed <= fixed + 1e-6)

# Neglected effect: correlation outside the pi space
cas = mcscf.CASCI(mf, 4, (3, 3))
cas.fcisolver.nroots = 4
cas.kernel(orbitals)
reference = np.array(cas.e_tot)
assert np.allclose(reference, mixed[[0, 1, 1, 2]], atol=2e-6)
total = reference + [mrpt.NEVPT(cas, root=i).kernel() for i in range(4)]
nevpt = np.array([total[0], total[1:3].mean(), total[3]])

# Neglected effect: change of bond length and harmonic zero-point energy,
# relative to vertical excitations at the mixed model's own triplet minimum,
# not at BOND_NM
bonds = np.array([0.113, 0.117, 0.121, 0.125])
curves = np.array([mixed if r == BOND_NM else mixed_terms(r) for r in bonds])
centre = bonds.mean()
x = (bonds - centre) / BOHR_NM
mass = (mol.atom_mass_list(isotope_avg=True)[0] / 2
        * constants.atomic_mass / constants.m_e)
polys = [np.poly1d(np.polyfit(x, curves[:, i], 3)) for i in range(3)]
minima, bottoms, zero_point = [], [], []
for poly in polys:
    stationary = [r.real for r in poly.deriv().r
                  if abs(r.imag) < 1e-10 and poly.deriv(2)(r.real) > 0]
    assert len(stationary) == 1 and x[0] < stationary[0] < x[-1]
    minima.append(stationary[0])
    bottoms.append(poly(stationary[0]))
    zero_point.append(0.5 * np.sqrt(poly.deriv(2)(stationary[0]) / mass))
level = np.array(bottoms) + np.array(zero_point)
vertical = np.array([poly(minima[0]) for poly in polys])
nuclear_shift = (level - level[0])[1:] - (vertical - vertical[0])[1:]

# Neglected effect: basis size
small = molecule(BOND_NM, "cc-pvdz")
k_small = active_integrals(*small, 7, 2)[2][0, 1, 0, 1]

# Electronic Boltzmann ratio at a furnace temperature
furnace = 1300.0
thermal = constants.k * furnace / constants.e
ratio_hot = 2 / 3 * np.exp(-MEASURED[0] / thermal)


def show(label, values, unit="eV", digits=4):
    text = "  ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


print("O2, triplet ROHF orbitals, cc-pVTZ")
show("Bond length", BOND_NM, "nm", 3)
show("Measured excitations (input)", MEASURED, digits=2)
show("Measured spacings", np.diff(np.r_[0, MEASURED]), digits=2)
show("Measured ratio Sigma+/Delta", MEASURED[1] / MEASURED[0], "", 3)
print("-- one configuration, fixed orbitals")
show("J_xx, J_xy", np.array([j_same, j_g]) * EV)
show("K (real orbitals)", k_g * EV)
show("K (complex orbitals)", k_complex * EV)
show("2K", 2 * k_g * EV)
show("Spacings by diagonalization", np.diff(fixed) * EV)
show("Excitations Delta, Sigma+", (fixed[1:] - fixed[0]) * EV)
show("K in cc-pVDZ", k_small * EV)
print("-- mixing with pi_u^2 pi_g^4 (triplet, Delta, Sigma+)")
show("S, D", np.array([s_part, d_part]) * EV)
show("K of bonding pair", k_u * EV)
show("Couplings", coupling * EV)
show("Configuration gaps", gap * EV)
show("Lowerings, 2x2 formula", lowering * EV)
show("Lowerings, diagonalization", (uncoupled - mixed) * EV)
show("Lowerings, second order", coupling ** 2 / gap * EV)
show("Spacings after mixing", spacing_mixed * EV)
show("Excitations after mixing", (mixed[1:] - mixed[0]) * EV)
show("Ratio after mixing", (mixed[2] - mixed[0]) / (mixed[1] - mixed[0]), "", 3)
show("First minus second spacing", (spacing_mixed[0] - spacing_mixed[1]) * EV)
show("Estimate 8 D^2/gap", 8 * d_part ** 2 / gap0 * EV)
print("-- other neglected effects")
show("Relaxation of averaged Delta, Sigma+", (fixed - relaxed)[1:] * EV)
show("Spacings, relaxed orbitals", np.diff(relaxed) * EV)
show("NEVPT2 excitations", (nevpt[1:] - nevpt[0]) * EV, digits=3)
show("NEVPT2 spacings", np.diff(nevpt) * EV, digits=3)
show("NEVPT2 ratio", (nevpt[2] - nevpt[0]) / (nevpt[1] - nevpt[0]), "", 3)
show("Bond minima, mixed model", np.array(minima) * BOHR_NM + centre, "nm", 5)
show("Nuclear shift from model triplet minimum, Delta, Sigma+", nuclear_shift * EV)
show("Furnace temperature", furnace, "K", 0)
show("Thermal energy kT", thermal)
print(f"Delta/triplet electronic ratio: {ratio_hot:.2e}")
print("no test failed")
```

Output:

```
O2, triplet ROHF orbitals, cc-pVTZ
Bond length: 0.121 nm
Measured excitations (input): 0.98  1.63 eV
Measured spacings: 0.98  0.65 eV
Measured ratio Sigma+/Delta: 1.663
-- one configuration, fixed orbitals
J_xx, J_xy: 16.8214  15.5274 eV
K (real orbitals): 0.6470 eV
K (complex orbitals): 1.2940 eV
2K: 1.2940 eV
Spacings by diagonalization: 1.2940  1.2940 eV
Excitations Delta, Sigma+: 1.2940  2.5879 eV
K in cc-pVDZ: 0.6465 eV
-- mixing with pi_u^2 pi_g^4 (triplet, Delta, Sigma+)
S, D: 5.3203  0.5099 eV
K of bonding pair: 0.6088 eV
Couplings: 4.3004  5.3203  6.3401 eV
Configuration gaps: 17.0495  16.9732  16.8969 eV
Lowerings, 2x2 formula: 1.0233  1.5298  2.1144 eV
Lowerings, diagonalization: 1.0233  1.5298  2.1144 eV
Lowerings, second order: 1.0847  1.6676  2.3790 eV
Spacings after mixing: 0.7875  0.7094 eV
Excitations after mixing: 0.7875  1.4968 eV
Ratio after mixing: 1.901
First minus second spacing: 0.0781 eV
Estimate 8 D^2/gap: 0.1220 eV
-- other neglected effects
Relaxation of averaged Delta, Sigma+: 0.0097  0.0387 eV
Spacings, relaxed orbitals: 1.2843  1.2649 eV
NEVPT2 excitations: 1.045  1.942 eV
NEVPT2 spacings: 1.045  0.897 eV
NEVPT2 ratio: 1.859
Bond minima, mixed model: 0.11792  0.11931  0.12100 nm
Nuclear shift from model triplet minimum, Delta, Sigma+: -0.0146  -0.0505 eV
Furnace temperature: 1300 K
Thermal energy kT: 0.1120 eV
Delta/triplet electronic ratio: 1.06e-04
no test failed
```
